# Notes: inferring repulsion and hopping for Li on a Ge dangling bond

## Readings and question

I place one Li atom at a fixed height above one dangling bond of a Ge cluster and ask what the low two-electron levels say about the bond. The readings below have the form a configuration-interaction calculation would give. They are made up for this exercise and rounded as data are. Each is a gap measured upward from the ground singlet $S_0$.

| gap | symbol | reading (eV) | standard error (eV) |
|---|---|---|---|
| lowest triplet | $D$ | 0.42 | 0.03 |
| first excited singlet | $W$ | 3.05 | 0.05 |
| second excited singlet | $X$ | 3.49 | 0.05 |

From $D$ and $W$ I want the repulsion $U$ on the adsorbate and the hopping $V$ to the surface. With these I can then ask whether restricted Hartree-Fock (RHF) would bind the same pair. I keep $X$ aside to test a premise.

## The model

I keep two orthogonal orbitals: $a$ on Li and $s$ on the dangling bond. They hold two electrons. All other states of the cluster are left out. The energy zero is the level of $s$, which has no repulsion of its own. The adsorbate level lies at $-U/2$, with $U>0$, so that

$$H=-\frac U2\,(n_{a\uparrow}+n_{a\downarrow})+U\,n_{a\uparrow}n_{a\downarrow}+V\sum_\sigma\left(a^\dagger_\sigma s_\sigma+s^\dagger_\sigma a_\sigma\right).$$

At $V=0$ the configuration with one electron in each orbital has energy $-U/2$. Both electrons on $a$ cost $2(-U/2)+U=0$, and both on $s$ also give 0. The separated ground state is therefore the neutral pair, at $-U/2$.

By binding I mean the change of this electronic energy when $V$ is switched on. A negative change $\Delta$ means a bound pair.

## Exact levels of the model

**Triplet.** Two electrons of parallel spin cannot share an orbital, so hopping has no configuration to lead to. The triplet stays at $-U/2$, and by spin symmetry so do all three of its components.

**Singlets.** I use the three states

$$|C\rangle=\frac{a^\dagger_\uparrow s^\dagger_\downarrow+s^\dagger_\uparrow a^\dagger_\downarrow}{\sqrt2}|0\rangle,\qquad |A\rangle=a^\dagger_\uparrow a^\dagger_\downarrow|0\rangle,\qquad |S\rangle=s^\dagger_\uparrow s^\dagger_\downarrow|0\rangle .$$

Hopping can move either electron out of $|A\rangle$. The two results add up to $V\sqrt2\,|C\rangle$, and $|S\rangle$ gives the same. I therefore combine the ionic states into

$$|\pm\rangle=\frac{|A\rangle\pm|S\rangle}{\sqrt2}.$$

The odd state $|-\rangle$ decouples and stays at 0. With its sign chosen to make the coupling positive, the even state couples to $|C\rangle$ with strength $2|V|$, which leaves the block

$$\begin{pmatrix}-U/2&2|V|\\2|V|&0\end{pmatrix},\qquad E_\pm=-\frac U4\pm\sqrt{\frac{U^2}{16}+4|V|^2}.$$

The ground state is $E_-$. Measured from the separated pair,

$$\Delta_{\rm exact}=E_-+\frac U2=\frac U4-\sqrt{\frac{U^2}{16}+4|V|^2}.$$

This is negative for every $V\neq0$. For $|V|\ll U$ I expand the root and get $\Delta_{\rm exact}\to-8|V|^2/U$.

Because the triplet sits at the energy of the separated pair, the first reading is the binding strength itself: $D=-\Delta_{\rm exact}$. The first excited singlet is $|-\rangle$ at 0, so $W=-E_-$. Together,

$$D=\sqrt{\frac{U^2}{16}+4|V|^2}-\frac U4,\qquad W=\sqrt{\frac{U^2}{16}+4|V|^2}+\frac U4 .$$

The remaining singlet $E_+$ lies at $X=E_+-E_-=W+D$ above the ground state.

## What RHF gives for the same model

RHF puts both electrons into one spatial orbital. I write the weight of that orbital on $a$ as $(1+m)/2$ and on $s$ as $(1-m)/2$, with $-1\le m\le1$. The relative phase is chosen to make the hopping energy as low as possible. The three parts of the energy are

- level: $-\dfrac U2(1+m)$
- repulsion: $\dfrac U4(1+m)^2$
- hopping: $-2|V|\sqrt{1-m^2}$

I add them and subtract the separated energy $-U/2$:

$$\Delta_{\rm RHF}(m)=\frac U4(1+m^2)-2|V|\sqrt{1-m^2}.$$

Both terms are smallest at $m=0$, so the RHF minimum is

$$\Delta_{\rm R}=\frac U4-2|V| .$$

It is positive, hence unbound relative to the neutral separated pair, when $U>8|V|$.

The term $U/4$ comes from the ionic configurations. At $m=0$ the RHF state has weight $1/2$ in $|A\rangle$ and $|S\rangle$ together, whatever the value of $V$. Half of the state then lies at energy 0 instead of $-U/2$.

## Inversion

The difference and the product of the two gaps separate the unknowns:

$$W-D=\frac U2,\qquad WD=\left(\frac{U^2}{16}+4|V|^2\right)-\frac{U^2}{16}=4|V|^2 .$$

Hence

$$U=2(W-D),\qquad |V|=\tfrac12\sqrt{WD}.$$

The sign of $V$ stays open, since the levels contain $V^2$. The readings give

- $U=$ 5.26 eV
- $|V|=$ 0.566 eV

Now I put these into the RHF result:

$$\Delta_{\rm R}=\frac{W-D}2-\sqrt{WD}.$$

Its value is 0.183 eV. It is positive, so RHF leaves the pair unbound, although the model's ground state is bound by 0.42 eV. The criterion agrees: $8|V|$ is 4.53 eV, which is below $U$.

The criterion can also be read directly off the data. With $z=\sqrt{W/D}$, the condition $\Delta_{\rm R}>0$ becomes $z^2-2z-1>0$. Since $z$ is positive, this means $z>1+\sqrt2$, or

$$\frac WD>3+2\sqrt2 .$$

The threshold is 5.83 and the readings have $W/D=$ 7.26. No separate knowledge of $U$ or $V$ is needed for the verdict.

### Where the missing energy sits

The RHF energy exceeds the exact one by

$$\Delta_{\rm R}+D=\frac{W+D}2-\sqrt{WD}=\tfrac12\left(\sqrt W-\sqrt D\right)^2 ,$$

which is 0.603 eV here.

The ground-state vector shows the reason. The second row of the $2\times2$ block, taken at energy $-W$, fixes the ratio of the ionic to the covalent amplitude as $-2|V|/W$. Its square is $4|V|^2/W^2=D/W$, so the ionic weight is

$$p_{\rm ion}=\frac{D}{W+D}.$$

The readings give 0.121, against $1/2$ in RHF.

### The large-$U$ formula as a shortcut

It is tempting to use $8|V|^2/U$ for the binding strength. In terms of the gaps,

$$\frac{8|V|^2}U=\frac{WD}{W-D}=\frac{D}{1-D/W}.$$

With the inferred parameters this is 0.487 eV, larger than $D$ by the factor 1.16. I therefore keep the full root in the inversion.

## How the errors carry through

I take the errors of $D$ and $W$ as independent and small enough for a linear treatment. The derivatives of the parameters are

$$\frac{\partial U}{\partial D}=-2,\qquad \frac{\partial U}{\partial W}=2,\qquad \frac{\partial|V|}{\partial D}=\frac{|V|}{2D},\qquad \frac{\partial|V|}{\partial W}=\frac12\,\frac{|V|}{W}.$$

This gives the standard errors

$$\sigma_U=2\sqrt{\sigma_D^2+\sigma_W^2},\qquad \sigma_V=\frac{|V|}2\sqrt{\left(\frac{\sigma_D}D\right)^2+\left(\frac{\sigma_W}W\right)^2}.$$

Their values are 0.12 eV and 0.021 eV.

The two inferred parameters share the same data, so their errors are correlated:

$$\operatorname{cov}(U,|V|)=|V|\left(\frac{\sigma_W^2}W-\frac{\sigma_D^2}D\right).$$

The correlation coefficient is -0.31. A reading of $D$ that is too high lowers $U$ and raises $|V|$. Both changes push $\Delta_{\rm R}$ downward.

For the RHF energy I differentiate the formula in $D$ and $W$ directly:

$$\frac{\partial\Delta_{\rm R}}{\partial D}=-\frac12\left(1+\sqrt{\frac WD}\right),\qquad \frac{\partial\Delta_{\rm R}}{\partial W}=\frac12\left(1-\sqrt{\frac DW}\right),$$

$$\sigma_{\rm R}^2=\frac14\left(1+\sqrt{\frac WD}\right)^2\sigma_D^2+\frac14\left(1-\sqrt{\frac DW}\right)^2\sigma_W^2 .$$

The result is $\sigma_{\rm R}=$ 0.058 eV. Starting from $\Delta_{\rm R}=U/4-2|V|$ instead, I must write

$$\sigma_{\rm R}^2=\frac{\sigma_U^2}{16}+4\sigma_V^2-\operatorname{cov}(U,|V|).$$

Dropping the covariance would give 0.051 eV, which is too small.

The reading of $D$ supplies 93 percent of the variance. If I could improve one of the two readings, it would be that one.

### Is the verdict safe?

$\Delta_{\rm R}$ lies 3.2 standard errors above zero. I also check without linearising. The ratio $W/D$ is lowered most when $D$ is too small and $W$ too large in the table, so that the true values are higher and lower respectively. Moving both by two standard errors in this direction leaves $W/D=$ 6.15, still above the threshold. The pair remains unbound in RHF.

### A shared error of the ground level

Independence can fail, because both gaps start from $S_0$. Suppose the ground level alone is shifted so that both gaps rise by $t$. Then $U$ does not change, and to first order

$$\delta\Delta_{\rm R}=-\frac t2\left(\sqrt{\frac WD}+\sqrt{\frac DW}\right).$$

For $t=\sigma_D$ the RHF energy drops by 0.046 eV. This is less than $\Delta_{\rm R}$, so a shift of this size does not change the verdict either.

## Testing the premise with the third gap

The inversion assumed an adsorbate level at $-U/2$. This requires $X=W+D$. The residual

$$\kappa=X-W-D$$

is 0.02 eV, with a standard error $\sqrt{\sigma_X^2+\sigma_W^2+\sigma_D^2}$ of 0.077 eV. The readings are compatible with the premise.

How much asymmetry could hide in that residual? I put the level at $-U/2+\delta$ and measure energies from the triplet, which moves to $-U/2+\delta$ as well. Then $|C\rangle$ is at 0, $|A\rangle$ at $U/2+\delta$ and $|S\rangle$ at $U/2-\delta$. The secular polynomial is

$$P(\lambda)=\lambda\left[\left(\lambda-\tfrac U2\right)^2-\delta^2\right]-4|V|^2\left(\lambda-\tfrac U2\right).$$

Its roots are $-D$, $W-D$ and $X-D$, so also $P(\lambda)=(\lambda+D)(\lambda-W+D)(\lambda-X+D)$. Three comparisons give all three parameters.

1. The sum of the roots is $U$: $\;U=W+X-3D$.
2. At $\lambda=0$ the first form is $2UV^2$, so $\;V^2=\dfrac{D(W-D)(X-D)}{2U}$.
3. At $\lambda=U/2$ the first form is $-U\delta^2/2$, so

$$\delta^2=\frac{(W+X-D)(X-W-D)(X-W+D)}{4U}.$$

For $\kappa=0$ the third line gives $\delta=0$, and the first two return the earlier inversion. The first line also reads $U=2(W-D)+\kappa$, so the residual passes into $U$ unchanged.

| | $U$ (eV) | $\lvert V\rvert$ (eV) | $\lvert\delta\rvert$ (eV) |
|---|---|---|---|
| premise $\delta=0$, from $D$ and $W$ | 5.26 | 0.566 | 0 |
| all three readings | 5.28 | 0.567 | 0.07 |
| $\kappa$ raised by its standard error through $X$ | 5.36 | 0.570 | 0.16 |

Near $\kappa=0$ the asymmetry grows as $\sqrt\kappa$. A small residual therefore bounds $|\delta|$ weakly.

For the RHF energy, the asymmetry adds $\delta m$ to $\Delta_{\rm RHF}(m)$, with the separated neutral pair again as reference. The function stays convex in $m$ and has one minimum. With the parameters of the last row, that minimum is 0.197 eV. It is still positive, so the asymmetry in that row does not make RHF bind the pair.

## Result

For the two-orbital model with the level at $-U/2$, the readings yield

- $U=$ 5.26 ± 0.12 eV
- $|V|=$ 0.566 ± 0.021 eV
- exact energy change on bonding: $-D$, with $D=$ 0.42 ± 0.03 eV
- RHF energy change: $\Delta_{\rm R}=$ 0.183 ± 0.058 eV

The exact ground state is bound and the RHF state is not. The difference comes from the ionic weight, which RHF holds at $1/2$ while the readings imply 0.121.